# Why does the area of a WF₆ pulse ignore the release history, and why is its mean time late by V/S?

**Question.** I fluorinate tungsten oxide on a wafer and follow the WF₆ partial pressure with a mass spectrometer. Two cycles gave traces of very different shape: one is tall and short, the other is low with a long tail. Yet both have an area of 0.035 Pa s. Their pressure-weighted mean times, counted from the start of the fluorination step, are 0.45 s and 0.80 s.

The chamber has a volume of 0.012 m³, the pumping speed for WF₆ is 0.06 m³/s, and the gas is at 300 K. I was told that equal areas mean equal numbers of released molecules, and that I get the mean release time by subtracting $V/S$ from the mean time of the trace. Why should either hold when I don't know how the release ran? I'd like to see it derived in more than one way, with the assumptions spelled out.

---

**Answer.** Both rules hold for a stirred chamber with constant pumping speed, no loss of WF₆ on the walls and no WF₆ in the gas at the start. For $N$ released molecules,

$$\int_0^\infty p\,dt=\frac{Nk_BT}{S},\qquad \bar t_p=\bar t_r+\frac{V}{S}.$$

Here $\bar t_r$ is the mean release time and $\bar t_p$ the pressure-weighted mean time.

## Definitions

Let $n(t)$ be the number of WF₆ molecules in the gas and $r(t)\ge 0$ the number released per unit time. Release starts no earlier than $t=0$, and $n(0)=0$. The total and the mean release time are

$$N=\int_0^\infty r\,dt,\qquad \bar t_r=\frac1N\int_0^\infty t\,r\,dt,$$

and both are taken to be finite. The ideal-gas law gives the partial pressure $p=nk_BT/V$. The area and mean time of the trace are

$$A=\int_0^\infty p\,dt,\qquad \bar t_p=\frac1A\int_0^\infty t\,p\,dt.$$

The pumping speed $S$ is the volume of gas, at chamber pressure and temperature, that the pump removes per unit time. I write $\tau=V/S$. In your chamber $\tau$ is 0.200 s.

## Route 1: moments of the particle balance

Stirring makes the density $n/V$ the same everywhere, so the pump removes $Sn/V=n/\tau$ molecules per unit time. The balance is

$$\frac{dn}{dt}=r-\frac{n}{\tau}.$$

**Behaviour at late times.** I will need $\theta\,n(\theta)\to0$ as $\theta\to\infty$. With the integrating factor $e^{t/\tau}$ and $n(0)=0$, the balance gives

$$n(\theta)=\int_0^\theta r(s)\,e^{-(\theta-s)/\tau}\,ds.$$

Split the integral at $s=\theta/2$. In the first half the exponential is at most $e^{-\theta/2\tau}$. In the second half it is at most 1, and $1\le 2s/\theta$ there. Hence

$$0\le\theta\,n(\theta)\le N\theta\,e^{-\theta/2\tau}+2\int_{\theta/2}^{\infty}s\,r(s)\,ds.$$

The first term tends to zero. So does the second, because it is the tail of a convergent integral. Therefore $\theta\,n(\theta)\to0$, and $n(\theta)\to0$ as well.

**Area.** Integrate the balance from 0 to $\theta$:

$$n(\theta)=\int_0^\theta r\,dt-\frac1\tau\int_0^\theta n\,dt.$$

As $\theta\to\infty$ the left side vanishes and the release integral becomes $N$, so

$$\int_0^\infty n\,dt=N\tau.$$

Multiplication by $k_BT/V$ gives $A=Nk_BT\tau/V=Nk_BT/S$. The function $r$ has entered through its total alone.

**First moment.** Multiply the balance by $t$, integrate, and treat the left side by parts:

$$\theta\,n(\theta)-\int_0^\theta n\,dt=\int_0^\theta t\,r\,dt-\frac1\tau\int_0^\theta t\,n\,dt.$$

In the limit the boundary term vanishes, and the area result replaces the second term:

$$-N\tau=N\bar t_r-\frac1\tau\int_0^\infty t\,n\,dt.$$

Solving for the last integral,

$$\int_0^\infty t\,n\,dt=N\tau\,(\bar t_r+\tau).$$

The factor $k_BT/V$ cancels in the ratio that defines $\bar t_p$. Division by $\int n\,dt=N\tau$ leaves $\bar t_p=\bar t_r+\tau$.

## Route 2: following each molecule

This route uses no differential equation for $n$. It adds up what each molecule contributes to the trace.

**How long a molecule stays.** Stirring makes a molecule equally likely to be anywhere in $V$ at each moment. During $dt$ the pump removes the contents of a volume $S\,dt$. A molecule still in the gas therefore leaves during $dt$ with probability $S\,dt/V=dt/\tau$, whatever its age. The probability $G(u)$ of staying longer than $u$ obeys

$$G(u+du)=G(u)\left(1-\frac{du}{\tau}\right),\qquad G(0)=1,$$

so $G(u)=e^{-u/\tau}$. The stay $u$ has probability density $e^{-u/\tau}/\tau$, with the averages

$$\langle u\rangle=\int_0^\infty u\,\frac{e^{-u/\tau}}{\tau}\,du=\tau,\qquad \langle u^2\rangle=\int_0^\infty u^2\,\frac{e^{-u/\tau}}{\tau}\,du=2\tau^2.$$

**Area.** Molecule $j$ is released at $s_j$ and stays for $u_j$. It adds $k_BT/V$ to the pressure between $s_j$ and $s_j+u_j$, and nothing at other times. Its contribution to the area is a rectangle of size $k_BTu_j/V$, which does not contain $s_j$. Averaging over the stays and adding $N$ molecules gives

$$A=\frac{k_BT}{V}\,N\langle u\rangle=\frac{Nk_BT}{S}.$$

A later release moves the rectangle along the time axis and leaves its area unchanged.

**First moment.** The same rectangle contributes to $\int t\,p\,dt$ the amount

$$\frac{k_BT}{V}\int_{s_j}^{s_j+u_j}t\,dt=\frac{k_BT}{V}\left(s_ju_j+\frac{u_j^2}{2}\right).$$

The stay does not depend on the release time, so the average of the bracket is $s_j\langle u\rangle+\langle u^2\rangle/2$. Summing over $j$, with $\sum_js_j=N\bar t_r$, and dividing by the area gives

$$\bar t_p=\bar t_r+\frac{\langle u^2\rangle}{2\langle u\rangle}=\bar t_r+\frac{2\tau^2}{2\tau}=\bar t_r+\tau.$$

The middle expression shows where stirring matters. Suppose instead that every molecule stayed for the same time $\tau$, and let $p$ still stand for $nk_BT/V$. The area would be the same, but $\langle u^2\rangle=\tau^2$ would make the delay $\tau/2$. The full delay $V/S$ comes from the exponential spread of stays.

## Your two cycles

**Amount.** The area rule gives

$$N=\frac{AS}{k_BT},$$

which is 5.07 × 10¹⁷ molecules in each cycle. Each WF₆ molecule carries one tungsten atom. If all the WF₆ comes from one face of a wafer of 300 mm diameter, this is 7.17 × 10¹⁴ tungsten atoms per cm² carried off as WF₆.

**Mean release times.** Subtracting $\tau$ from your two mean times gives 0.250 s and 0.600 s.

**A check with explicit histories.** Here are two assumed release histories with those means:

- constant release from $t=0$ to $t=a$, with $a=2\bar t_r$, which is 0.500 s;
- exponential release $r=(N/b)\,e^{-t/b}$, with $b=\bar t_r$, which is 0.600 s.

For the first, the balance gives

$$p_1=\frac{Nk_BT}{V}\,\frac{\tau}{a}\times\begin{cases}1-e^{-t/\tau}, & t\le a\\ (e^{a/\tau}-1)\,e^{-t/\tau}, & t\ge a.\end{cases}$$

For the second, with $b\ne\tau$,

$$p_2=\frac{Nk_BT}{V}\,\frac{\tau}{b-\tau}\left(e^{-t/b}-e^{-t/\tau}\right).$$

The first curve peaks at $t=a$. The second peaks where its derivative vanishes, at $t=\dfrac{b\tau}{b-\tau}\ln\dfrac b\tau$. Numerical integration of the two curves gives:

| | constant release | exponential release |
|---|---|---|
| peak pressure (Pa) | 0.0643 | 0.0337 |
| area (Pa s) | 0.0350 | 0.0350 |
| mean time of trace (s) | 0.450 | 0.800 |
| mean release time (s) | 0.250 | 0.600 |

The peaks differ and the areas agree. In each column the two mean times differ by $\tau$. Your readings fix $N$ and $\bar t_r$; the shapes in this check are assumptions of the model.

**If the recording stops early.** The integrals run to infinity. Suppose release has ended by the time $t_e$ at which recording stops. From then on $p=p(t_e)\,e^{-(t-t_e)/\tau}$, so the missing pieces are

$$\int_{t_e}^\infty p\,dt=p(t_e)\,\tau,\qquad \int_{t_e}^\infty t\,p\,dt=p(t_e)\,\tau\,(t_e+\tau).$$

Add them to the recorded integrals before taking the ratio. For the constant-release model cut off at 1 s, the missing area is 3.0 % of the total. Without the correction the mean time would come out as 0.427 s instead of 0.45 s.

## What each route assumes

**Both routes** use these premises:

- $V$, $S$ and $T$ are constant, and WF₆ obeys the ideal-gas law.
- The gas is stirred, so the density of WF₆ is uniform at each moment.
- The gas contains no WF₆ at $t=0$. Afterwards the release is the one source and the pump the one sink.
- $N$ and $\bar t_r$ are finite, and both mean times are counted from the same zero.
- The spectrometer reads the chamber's partial pressure without a delay of its own. A constant calibration factor cancels in $\bar t_p$, but it multiplies $A$ and hence the inferred $N$.

**Route 1** treats $n$ as a smooth function of time and assumes that the outflow at each moment is $n/\tau$. It says nothing about individual molecules. It needs the boundary terms to vanish, which followed from the finite mean release time.

**Route 2** treats molecules one by one and assumes that the distribution of stays is the same for all release times. Its $A$ and $\int t\,p\,dt$ are averages over the random stays. The area rule uses $\langle u\rangle=V/S$ alone, while the delay rule also uses $\langle u^2\rangle=2(V/S)^2$. If the stays are also independent of one another, the variance of their sum is $N(2\tau^2-\tau^2)=N\tau^2$. The relative scatter of the area is then $1/\sqrt N$, which is 1.4 × 10⁻⁹ for your $N$.

**Dropping the no-loss premise** changes both rules. Let each WF₆ molecule in the gas also be lost irreversibly to the walls with probability $k_w\,dt$ during $dt$. Both derivations then run as before, with $1/\tau$ replaced by $1/\tau'=S/V+k_w$:

$$A=\frac{Nk_BT}{V}\,\tau'=\frac{Nk_BT}{S+k_wV},\qquad \bar t_p=\bar t_r+\tau'.$$

For an assumed $k_w$ of 1 s⁻¹ in your chamber, the loss-free area rule would return 83.3 % of the true $N$. Subtracting $V/S$ would put the mean release time too early by $\tau-\tau'$, which is 0.0333 s. Equal areas still mean equal $N$ if $k_w$ is the same in both cycles, but the conversion from area to $N$ then requires $k_w$.